# Dipolar zero-field splitting of a triplet defect: size, sign and scaling

**Question.** A point defect holds two unpaired electrons on neighbouring sites 0.30 nm apart, with their spins coupled to a triplet, $S=1$. No magnetic field is applied. How far does the magnetic interaction between the two spins split the triplet, what is the sign of the splitting, and how does it change with the distance and with the shape of the defect?

**Answer.** Start with each electron as a point moment at a fixed position, with an isotropic $g$-factor and no spin-orbit coupling. Later sections replace the points by extended clouds and add spin-orbit coupling; the $g$-factor in the dipolar interaction stays isotropic throughout. Energies are divided by Planck's constant $h$ and given in GHz, and spin operators are dimensionless.

## The interaction of two moments

Electron $i$ has the moment $\mathbf m_i=-g\mu_B\mathbf s_i$. At a displacement $\mathbf r=r\mathbf n$ from the first moment, its vector potential is $\mathbf A=(\mu_0/4\pi)\,\mathbf m_1\times\mathbf r/r^3$. For constant $\mathbf m_1$,

$$\nabla\times\frac{\mathbf m_1\times\mathbf r}{r^3}=\mathbf m_1\,\nabla\cdot\frac{\mathbf r}{r^3}-(\mathbf m_1\cdot\nabla)\frac{\mathbf r}{r^3}.$$

The first term is zero away from the origin. The second derivative acts on $\mathbf r$ and on $r^{-3}$, so that

$$\mathbf B=\frac{\mu_0}{4\pi}\,\frac{3\mathbf n(\mathbf n\cdot\mathbf m_1)-\mathbf m_1}{r^3}.$$

The energy of the second moment is $-\mathbf m_2\cdot\mathbf B$. The minus signs in the two moments cancel, and at $r=R$

$$H=\frac{C}{R^3}\left[\mathbf s_1\cdot\mathbf s_2-3(\mathbf s_1\cdot\mathbf n)(\mathbf s_2\cdot\mathbf n)\right],\qquad C=\frac{\mu_0}{4\pi}\frac{g^2\mu_B^2}{h}.$$

There is also a contact term, proportional to $\mathbf s_1\cdot\mathbf s_2\,\delta(\mathbf r)$. It does not act in a triplet, whose spatial wavefunction is antisymmetric and vanishes where the electrons meet.

## From two spins to one triplet

Take $z$ along $\mathbf n$ and let $\mathbf S=\mathbf s_1+\mathbf s_2$. Since $\mathbf s_i^2=3/4$ and $s_{iz}^2=1/4$,

$$\mathbf S^2=\tfrac32+2\,\mathbf s_1\cdot\mathbf s_2,\qquad S_z^2=\tfrac12+2\,s_{1z}s_{2z}.$$

Solving for the two products and inserting them gives

$$\mathbf s_1\cdot\mathbf s_2-3s_{1z}s_{2z}=\tfrac12\left(\mathbf S^2-\tfrac32\right)-\tfrac32\left(S_z^2-\tfrac12\right)=\tfrac12\left(\mathbf S^2-3S_z^2\right).$$

This commutes with $\mathbf S^2$, so it does not mix singlet and triplet, and it is zero in the singlet. In the triplet $\mathbf S^2=2$, and the right side is $1-\tfrac32S_z^2=-\tfrac32(S_z^2-\tfrac23)$. Therefore

$$H=D\left(S_z^2-\tfrac23\right),\qquad D=-\frac{3C}{2R^3}.$$

The levels are $D/3$ for $m=\pm1$ and $-2D/3$ for $m=0$, so $D=E(m=\pm1)-E(m=0)$. The negative sign has a simple meaning. In the states $m=\pm1$ the moments lie along the line joining them, head to tail, which is the attractive arrangement.

## The size

With the free-electron $g$-factor, $C=52.04$ MHz nm³. At $R=0.30$ nm,

$$\frac{C}{R^3}=\frac{0.05204}{0.0270}\ \text{GHz}=1.927\ \text{GHz},\qquad D=-1.5\times1.927\ \text{GHz}=-2.89\ \text{GHz}.$$

The doublet lies at $-0.96$ GHz and the single level at $+1.93$ GHz. The splitting amounts to 12.0 μeV, or 0.139 K when divided by Boltzmann's constant. At temperatures far above this, thermal equilibrium leaves the three levels almost equally populated in zero field.

Atomic units show why the energy is so small. There $\mu_B=1/2$ and $\mu_0/4\pi=\alpha^2$, with $\alpha$ the fine-structure constant, so the coupling constant is $g^2\alpha^2/4\approx\alpha^2$. The splitting is about $\tfrac32\alpha^2/R^3$ hartree, while the Coulomb repulsion of the same electrons is $1/R$. Their ratio, $\tfrac32\alpha^2/R^2$ with $R$ in bohr, is that of a relativistic correction.

## The scaling with distance

From $D\propto R^{-3}$ follows $\delta D/D=-3\,\delta R/R$ for small changes. A displacement of 0.02 nm is 6.7% of $R$ and should change $|D|$ by about 20%. The full formula gives $D=-3.56$ GHz at 0.28 nm and $-2.38$ GHz at 0.32 nm, changes in magnitude of $+23\%$ and $-18\%$. The two differ because the cube law is curved.

Read backwards, $R=(3C/2|D|)^{1/3}$, so a 10% error in $|D|$ makes an error of only about 3% in the distance. This inversion holds for a point pair with purely dipolar splitting, and the sections below show how either condition can fail.

## What a resonance experiment would show

Let a field $B$ lie along the pair axis and write $b=g\mu_BB/h$. The levels become $mb+D(m^2-\tfrac23)$. A microwave field perpendicular to the axis connects levels whose $m$ differ by one, with the frequencies

$$E_{+1}-E_0=b+D,\qquad E_0-E_{-1}=b-D.$$

At a fixed frequency $\nu>|D|$ the resonances are at $b=\nu-D$ and $b=\nu+D$. For $\nu=9.50$ GHz and 28.025 GHz/T, they lie at

$$\frac{9.50+2.89}{28.025}\ \text{T}=442\ \text{mT},\qquad\frac{9.50-2.89}{28.025}\ \text{T}=236\ \text{mT}.$$

Their separation, $2h|D|/(g\mu_B)=206$ mT, measures the magnitude of $D$. Reversing the sign of $D$ exchanges the two transitions but leaves the pair of fields unchanged, so line positions in this orientation do not reveal the sign.

## A second geometry: three sites instead of two

The sign matters because it carries information about shape. For a pair along any direction $\mathbf n$, the derivation above gives $H=\sum_{ab}S_aD_{ab}S_b$ with

$$D_{ab}=\frac{C}{2R^3}\left(\delta_{ab}-3n_an_b\right).$$

This tensor has zero trace. When it is symmetric about $z$, $D=D_{zz}-\tfrac12(D_{xx}+D_{yy})=\tfrac32D_{zz}$. For $\mathbf n$ along $z$, $D_{zz}=-C/R^3$, which returns the earlier result.

Now place the two electrons on an equilateral triangle of side $R$, in the degenerate orbitals

$$e_x=\frac{(2,-1,-1)}{\sqrt6},\qquad e_y=\frac{(0,1,-1)}{\sqrt2}.$$

The triplet has the antisymmetric amplitude $\psi_{ij}=[e_x(i)e_y(j)-e_y(i)e_x(j)]/\sqrt2$ for finding electron 1 on site $i$ and electron 2 on site $j$. Insertion gives $\psi_{12}=\psi_{23}=1/\sqrt6$ and $\psi_{13}=-1/\sqrt6$. Counting both orders of the electrons, each of the three pairs of sites has probability $1/3$. For point-like sites the dipole interaction is diagonal in the positions, so the three tensors are averaged with these weights.

Let $z$ be the normal to the triangle. Every pair axis lies in the plane, so $n_z=0$ and $D_{zz}=C/(2R^3)$ for each pair. The threefold symmetry makes the two in-plane components equal. Hence

$$D_{\text{triangle}}=+\frac{3C}{4R^3}=+1.45\ \text{GHz}$$

at $R=0.30$ nm: half the magnitude of the pair and the opposite sign. A triangle with side $0.30/2^{1/3}=0.24$ nm would match the magnitude for the pair. A measured $|D|$ near 2.9 GHz therefore does not by itself establish two spins 0.30 nm apart.

## Electrons that are not points: spherical clouds

Give each electron a Gaussian orbital proportional to $\exp(-|\mathbf x\mp\mathbf R/2|^2/4\sigma^2)$, whose density has width $\sigma$ in each coordinate. With $\mathbf u=\mathbf x_1-\mathbf x_2$ and $\mathbf X=(\mathbf x_1+\mathbf x_2)/2$,

$$|\mathbf x_1-\tfrac12\mathbf R|^2+|\mathbf x_2+\tfrac12\mathbf R|^2=2X^2+\tfrac12|\mathbf u-\mathbf R|^2.$$

The motion of $\mathbf X$ factors out. The antisymmetric relative wavefunction is proportional to $e^{-|\mathbf u-\mathbf R|^2/8\sigma^2}-e^{-|\mathbf u+\mathbf R|^2/8\sigma^2}$, and its square is

$$e^{-|\mathbf u-\mathbf R|^2/4\sigma^2}+e^{-|\mathbf u+\mathbf R|^2/4\sigma^2}-2e^{-(u^2+R^2)/4\sigma^2}.$$

The last, exchange term is spherical in $\mathbf u$ and adds nothing to an anisotropic average. It does lower the norm, by the factor $1-e^{-a^2}$ with $a=R/2\sigma$.

The two direct terms contribute equally. Each is a Gaussian cloud of unit charge with the potential $\varphi=\operatorname{erf}(a)/R$. The point value $1/R^3$ is half the $zz$ derivative of $1/R$. For the cloud, take half the $zz$ derivative of $\varphi$ and remove its isotropic part:

$$\frac12\left[\varphi''-\frac13\left(\varphi''+\frac{2\varphi'}{R}\right)\right]=\frac13\left(\varphi''-\frac{\varphi'}{R}\right).$$

Measure length in units of $2\sigma$, so that $R$ becomes $a$, and write $E=\operatorname{erf}(a)$, $E'=(2/\sqrt\pi)e^{-a^2}$ and $E''=-2aE'$. Then

$$\varphi'=\frac{E'}a-\frac E{a^2},\qquad\varphi''=-2E'-\frac{2E'}{a^2}+\frac{2E}{a^3}.$$

Multiplying $\tfrac13(\varphi''-\varphi'/a)$ by $a^3$ to compare it with the point value, and dividing by the norm,

$$\frac{D}{D_{\text{point}}}=\frac{\operatorname{erf}(a)-\dfrac{2a}{\sqrt\pi}e^{-a^2}\left(1+\tfrac23a^2\right)}{1-e^{-a^2}}.$$

For $a\gg1$ the corrections are exponentially small, because a spherical cloud acts outside itself like a point. For $\sigma=0.10$ nm, where $a=1.5$, the splitting falls to 0.58 of the point value. The cube law thus needs compact orbitals, not merely a known distance between their centres.

## Clouds with the shape of d orbitals

A compact cloud can still be non-spherical. Displace one end of the pair by $\boldsymbol\rho$ and average over a density that is symmetric under inversion and about $z$. The first-order term vanishes. The second-order change of $\tfrac12\partial_z^2(1/R)$ is

$$\tfrac14\left[\langle\rho_z^2\rangle\partial_z^2+\langle\rho_x^2\rangle(\partial_x^2+\partial_y^2)\right]\partial_z^2\frac1R=\frac{6\left(\langle\rho_z^2\rangle-\langle\rho_x^2\rangle\right)}{R^5}.$$

Here $\partial_x^2+\partial_y^2=-\partial_z^2$ when acting on $1/R$, and $\partial_z^4(1/R)=24/R^5$ on the axis. The difference of second moments is $\langle P_2\rangle\langle r^2\rangle$, with $P_2=(3\cos^2\theta-1)/2$. Two equal ions double the correction:

$$\frac{D}{D_{\text{point}}}\approx1+12\langle P_2\rangle\frac{\langle r^2\rangle}{R^2}.$$

The angular densities of d orbitals with $|m|=0,1,2$ are proportional to $(3\cos^2\theta-1)^2$, $\sin^2\theta\cos^2\theta$ and $\sin^4\theta$. Their averages of $\cos^2\theta$ are $11/21$, $3/7$ and $1/7$, so $\langle P_2\rangle=2/7,\,1/7,\,-2/7$. Lobes that point at the other ion increase $|D|$, and lobes in the perpendicular plane reduce it.

## Spin-orbit coupling

Spin-orbit coupling can split the triplet without any dipole interaction. Let each ion have a ground orbital $g$ and an excited orbital $e$ at energy $\Delta$, coupled by $\lambda L_zs_z$ with $|\langle e|L_z|g\rangle|=1$. In a field, the orbital perturbation is $(\lambda s_z+\mu_BB)L_z$. Its second-order energy, $-(\lambda s_z+\mu_BB)^2/\Delta$, contains the cross term $-2\lambda\mu_BBs_z/\Delta$, which is a shift of the $g$-factor along $z$:

$$\delta g=-\frac{2\lambda}{\Delta}.$$

The same perturbation admixes the excited orbital with an amplitude of magnitude $(\lambda/\Delta)s_z$. Suppose the exchange is $J\mathbf s_1\cdot\mathbf s_2$, with the same $J$ in both orbitals. The admixture on ion 1 then adds $J(\lambda/\Delta)^2s_{1z}(\mathbf s_1\cdot\mathbf s_2)s_{1z}$, and the accompanying change of norm adds only an isotropic term. For spin one half, $s_zs_xs_z=-s_x/4$, likewise for $y$, and $s_z^3=s_z/4$, so

$$s_{1z}(\mathbf s_1\cdot\mathbf s_2)s_{1z}=\tfrac14\left(2s_{1z}s_{2z}-\mathbf s_1\cdot\mathbf s_2\right).$$

In the triplet $2s_{1z}s_{2z}=S_z^2-\tfrac12$. Each ion contributes $J\lambda^2/4\Delta^2$ to $D$, and together, as an energy,

$$D_{\text{SO}}=\frac{J\lambda^2}{2\Delta^2}=\frac{J(\delta g)^2}{8}.$$

The last form holds for a matrix element of magnitude 1. For $|\langle e|L_z|g\rangle|=\ell$ one has $\delta g=-2\lambda\ell^2/\Delta$ and $D_{\text{SO}}=J(\delta g)^2/8\ell^2$, four times smaller at the same $\delta g$ for the pair $xy$, $x^2-y^2$, where $\ell=2$. This part follows the exchange, not $R^{-3}$. In this model, which keeps only $L_z$, a negative $J$ puts the triplet below the singlet and gives this part the same sign as the dipolar part for a pair. If instead $L_x$ and $L_y$ couple the ground orbital equally to two different excited orbitals, the sign is reversed, because $S_x^2+S_y^2=2-S_z^2$.

## A real case: an oxygen vacancy in rutile TiO₂

Ion implantation can create oxygen vacancies in TiO₂, and annealing in oxygen can remove them. Idealize the two electrons left by a neutral vacancy as one 3d electron on each of two titanium neighbours along the $c$ axis. Their spacing in the undisturbed crystal is roughly 0.30 nm, so the point estimate is the $-2.89$ GHz found above. Relaxation that moves the ions apart to 0.32 nm would give $-2.38$ GHz. At fixed $R=0.30$ nm, a rough isotropic $g$ of 1.95 gives $-2.74$ GHz, a reduction of 5%.

For a free Ti³⁺ ion, restricted open-shell Hartree-Fock in the def2-TZVP basis gives a 3d rms radius of 0.073 nm (0.0732 nm; the larger def2-QZVP basis gives 0.0729 nm). This leaves out correlation, relativity and the crystal. A spherical Gaussian of the same radius has $\sigma=0.042$ nm and $a=3.55$, and changes $D$ by about one part in $10^4$. The real 3d tail falls off more slowly than a Gaussian: the spherically averaged Hartree-Fock density changes $D$ by about two parts in $10^3$, which is still small. The orbital shape matters far more: for $|m|=0$ the leading correction is $12\times(2/7)\times(0.0732/0.30)^2=0.20$. Higher multipoles, sized by placing each d cloud on a shell at the rms radius, bring the factors for $|m|=0,1,2$ to 1.28, 1.09 and 0.83. The corresponding values of $D$ are $-3.7$, $-3.1$ and $-2.4$ GHz. This model averages each density about the axis, and so cannot show a splitting of the $m=\pm1$ doublet. It also ignores its radial spread and omits exchange between the clouds, so the factors are estimates. The Hartree-Fock orbital has $\langle r^4\rangle\approx2\langle r^2\rangle^2$, and with its full radial shape the factors become 1.31, 1.06 and 0.83, with $D=-3.8$, $-3.1$ and $-2.4$ GHz.

For spin-orbit coupling, take the illustrative values $\Delta=1$ eV, $\lambda=25$ meV and $J=-10$ meV; this $\lambda$ is somewhat larger than that of a free Ti³⁺ ion. Then $\delta g=-0.05$ and $D_{\text{SO}}=-0.76$ GHz, which is 26% of the dipolar part. Diagonalizing the two-ion model gives $-0.75$ GHz. With the same $\delta g$, the two parts would be equal in magnitude at $|J|=38$ meV. These figures are sensitive to the assumed shift: since $D_{\text{SO}}\propto(\delta g)^2$, a shift three times as large would give $|D_{\text{SO}}|=6.8$ GHz at the same $J$, and equality already at $|J|\approx4$ meV. The true exchange may differ between the orbitals, so even the sign of this part is uncertain.

Varied singly, and with either sign allowed for a spin-orbit part of the size found above, these estimates put $|D|$ between about 2.1 and 3.8 GHz. This is not a strict bound: the models are approximate, and the effects can also act together. The assumption most open to doubt is the placement of the electrons: if one sits on a more distant titanium ion or spreads over several, 0.30 nm is no longer the relevant distance. For electrons on the two neighbouring ions the estimate gives a scale of a few GHz for the dipolar part. A spin-orbit part larger than the illustrative one could cancel or exceed it, so the total can lie well outside the range above, and the estimate does not predict the measured splitting of this vacancy. The numerical output below gives the values to more digits.

## Table of computed values

```
Separation R: 0.30 nm
Free-electron g-factor: 2.00232
Dipolar constant C: 52.041 MHz nm^3
C/R^3: 1.9274 GHz
D of the point pair: -2.8912 GHz
D by the atomic-unit formula: -2.8912 GHz
|D| as energy: 11.96 microeV
|D| as temperature: 0.1388 K
Triplet level m=+-1: -0.9637 GHz
Triplet level m=0: 1.9274 GHz
Microwave frequency: 9.50 GHz
Zeeman factor g muB/h: 28.025 GHz/T
Lower resonance field: 235.8 mT
Upper resonance field: 442.1 mT
Line separation: 206.3 mT
D of triangle with side R: 1.4456 GHz
D at R = 0.28 nm: -3.556 GHz
D at R = 0.32 nm: -2.382 GHz
D with g = 1.95: -2.742 GHz
Ti3+ 3d mean square radius (ROHF): 1.911 bohr^2
Ti3+ 3d rms radius (ROHF): 0.0732 nm
Computed <P2> of the xy orbital: -0.2857 (no unit)
Gaussian width matched to Ti3+: 0.0422 nm
Gaussian a matched to Ti3+: 3.551 (no unit)
Gaussian D/D_point - 1, Ti3+: -1.23e-04 (no unit)
Gaussian D/D_point, width 0.10 nm: 0.5814
d clouds |m|=0, D/D_point: leading 1.204, shell 1.278
d clouds |m|=0, shell-model D: -3.694 GHz
d clouds |m|=1, D/D_point: leading 1.102, shell 1.085
d clouds |m|=1, shell-model D: -3.136 GHz
d clouds |m|=2, D/D_point: leading 0.796, shell 0.825
d clouds |m|=2, shell-model D: -2.385 GHz
Orbital gap: 1.00 eV
Spin-orbit coupling lambda: 25.0 meV
Exchange J: -10.0 meV
g shift, formula: -0.0500 (no unit)
g shift, diagonalization: -0.0500 (no unit)
Spin-orbit D, formula: -0.7556 GHz
Spin-orbit D, diagonalization: -0.7477 GHz
Spin-orbit D / dipolar D: 0.261 (no unit)
|J| for equal contributions: 38.3 meV
```
